# Why silicon and germanium have no zone-centre LO–TO splitting: a numerical check

```python
# RESULT UNDER TEST: in a neutral insulator with two identical atoms per cell
# (silicon, germanium) the Born effective charges Z vanish, because inversion
# exchanges the atoms (Z1 = Z2) and rigid translation gives Z1 + Z2 = 0.
# Then  mu (w_LO^2 - w_TO^2) = e^2 Z^2 / (eps0 eps_inf Omega)  is zero.
# Symbols: Z = (Omega/e) dP/du at zero macroscopic field, Omega = cell volume,
# mu = reduced mass, eps_inf = clamped-ion permittivity, u = displacement.
# Model: sp3 tight binding, nearest neighbours, hoppings ~ 1/d^2.
# Internal units: eV, nm, elementary charge.
import copy
from types import SimpleNamespace
import numpy as np
from scipy import constants as sc
from scipy.special import erfc

HB2M = sc.hbar**2 / sc.m_e / sc.e * 1e18       # hbar^2/m in eV nm^2
COUL = sc.e / sc.epsilon_0 * 1e9               # e^2/eps0 in eV nm
SS, SP, PPS, PPP = -1.4, 1.8, 3.2, -0.8        # round hopping coefficients
E_S, E_P = 0.0, 7.0                            # orbital energies, eV
ZERO = np.zeros((2, 3))
EYE = np.eye(3)


def make_crystal(kind, a, offset, cores, masses):
    """Atom 1 at the origin (energies +offset/2), atom 2 at tau (-offset/2)."""
    A = a / 2 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    if kind == "tetrahedral":
        tau = a / 4 * np.ones(3)
        cells = [[0, 0, 0], [-1, 0, 0], [0, -1, 0], [0, 0, -1]]
    else:                                      # rocksalt
        tau = a / 2 * np.ones(3)
        cells = [[-1, 0, 0], [0, -1, 0], [0, 0, -1],
                 [0, -1, -1], [-1, 0, -1], [-1, -1, 0]]
    c = SimpleNamespace(A=A, tau=tau, cells=np.array(cells, float), a=a,
                        offset=offset, cores=cores, rep=0.0)
    c.mu = masses[0] * masses[1] / sum(masses) * sc.atomic_mass
    c.d0 = np.linalg.norm(bonds(c, ZERO)[0])
    return c


def deform(c, F):
    s = copy.copy(c)
    s.A, s.tau = c.A @ F, c.tau @ F
    return s


def volume(c):
    return abs(np.linalg.det(c.A))


def bonds(c, u):
    return c.cells @ c.A + c.tau + u[1] - u[0]


def mesh(n):
    g = np.arange(n) / n
    return np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)


def hamiltonian(c, u, k, axis=None):
    """H(k), or its k-derivative along a Cartesian axis (positions included)."""
    d = bonds(c, u)
    length = np.linalg.norm(d, axis=1)
    unit = d / length[:, None]
    hop = np.zeros((len(d), 4, 4))
    hop[:, 0, 0] = SS
    hop[:, 0, 1:] = SP * unit
    hop[:, 1:, 0] = -SP * unit
    hop[:, 1:, 1:] = (PPS - PPP) * unit[:, :, None] * unit[:, None, :] + PPP * EYE
    hop *= (HB2M / length**2)[:, None, None]
    phase = np.exp(2j * np.pi * k @ c.cells.T)
    if axis is not None:
        phase = phase * 1j * d[:, axis]
    h12 = np.einsum("kb,bij->kij", phase, hop)
    H = np.zeros((len(k), 8, 8), complex)
    H[:, :4, 4:] = h12
    H[:, 4:, :4] = h12.conj().transpose(0, 2, 1)
    if axis is None:
        site = np.array([E_S, E_P, E_P, E_P])
        diag = np.concatenate([site + c.offset / 2, site - c.offset / 2])
        H[:, range(8), range(8)] += diag
    return H


def reduced_positions(c, u):
    r = np.array([u[0], c.tau + u[1]])
    return np.repeat(r @ np.linalg.inv(c.A), 4, axis=0)


def berry_strings(c, u, n):
    v = np.linalg.eigh(hamiltonian(c, u, mesh(n)))[1][:, :, :4]
    v = v.reshape(n, n, n, 8, 4)
    s = reduced_positions(c, u)
    out = []
    for i in range(3):
        ph = np.exp(-2j * np.pi * s[:, i] / n)[:, None]
        m = v.conj().swapaxes(-1, -2) @ (ph * np.roll(v, -1, axis=i))
        out.append(np.prod(np.linalg.det(m), axis=i))
    return out


def centre_shift(c, ua, ub, n):
    """Shift of the summed centres of the four filled bands, nm."""
    wa, wb = berry_strings(c, ua, n), berry_strings(c, ub, n)
    s = [-np.mean(np.angle(y * x.conj())) / (2 * np.pi) for x, y in zip(wa, wb)]
    return np.array(s) @ c.A


def electronic_charge(c, atom, n, axes=(0, 1, 2), h=1e-3):
    """Electronic part of the Born charge from Berry phases (columns = axes)."""
    cols = []
    for b in axes:
        u = np.zeros((2, 3))
        u[atom, b] = h
        cols.append(-2 * centre_shift(c, -u, u, n) / (2 * h))
    return np.array(cols).T


def states(c, u, n):
    k = mesh(n)
    E, v = np.linalg.eigh(hamiltonian(c, u, k))
    occ, emp = v[:, :, :4], v[:, :, 4:]
    return k, E, occ, emp, E[:, 4:, None] - E[:, None, :4]


def between(emp, op, occ):
    return emp.conj().swapaxes(1, 2) @ op @ occ


def force_charge(c, atom, n, h=1e-4):
    """Force per field (zz): static charge and bond-transfer part."""
    k, E, occ, emp, D = states(c, ZERO, n)
    u = np.zeros((2, 3))
    u[atom, 2] = h
    dH = (hamiltonian(c, u, k) - hamiltonian(c, -u, k)) / (2 * h)
    x = -1j * between(emp, hamiltonian(c, ZERO, k, 2), occ) / D
    g = between(emp, dH, occ)
    rows = slice(4 * atom, 4 * atom + 4)
    population = 2 * np.sum(abs(occ[:, rows])**2) / len(k)
    transfer = 4 * np.sum((g.conj() * x).real / D) / len(k)
    return c.cores[atom] - population, transfer


def susceptibility(c, u, n):
    k, E, occ, emp, D = states(c, u, n)
    x = [-1j * between(emp, hamiltonian(c, u, k, i), occ) / D for i in range(3)]
    t = [[np.sum((p.conj() * q).real / D) for q in x] for p in x]
    return 4 * COUL / volume(c) * np.array(t) / len(k)


def susceptibility_wave(c, u, n, q):
    """Same quantity from the density response to a slowly varying potential."""
    k, E, occ, _, _ = states(c, u, n)
    qr = q @ c.A.T / (2 * np.pi)
    E2, v2 = np.linalg.eigh(hamiltonian(c, u, k + qr))
    ph = np.exp(2j * np.pi * reduced_positions(c, u) @ qr)[:, None]
    m = v2[:, :, 4:].conj().swapaxes(1, 2) @ (ph * occ)
    D = E2[:, 4:, None] - E[:, None, :4]
    return 4 * COUL / volume(c) * np.sum(abs(m)**2 / D) / len(k) / (q @ q)


def energy(c, u, n):
    E = np.linalg.eigvalsh(hamiltonian(c, u, mesh(n)))
    length = np.linalg.norm(bonds(c, u), axis=1)
    return 2 * E[:, :4].sum() / len(E) + np.sum(c.rep * (c.d0 / length)**4)


def fix_repulsion(c, n, h=1e-3):
    c.rep = 0.0
    slope = (energy(deform(c, EYE * (1 + h)), ZERO, n)
             - energy(deform(c, EYE * (1 - h)), ZERO, n)) / (2 * h)
    c.rep = slope / (4 * len(c.cells))


def stiffness(c, direction, n, h=2e-4):
    u = np.zeros((2, 3))
    u[1] = h * np.array(direction, float) / np.linalg.norm(direction)
    return (energy(c, u, n) + energy(c, -u, n) - 2 * energy(c, ZERO, n)) / h**2


def phonon_meV(K, mu):
    return sc.hbar * np.sqrt(K * sc.e * 1e18 / mu) / sc.e * 1e3


def gap(c, n):
    E = np.linalg.eigvalsh(hamiltonian(c, ZERO, mesh(n)))
    return E[:, 4].min() - E[:, 3].max()


# ---- splitting law against a lattice of charged polarizable ions (Ewald) ----
def dipole_fields(q, eta=3.0, m=4):
    """Field tensors of a zincblende dipole wave; cube edge 1, Gaussian units."""
    A = 0.5 * np.array([[0, 1, 1], [1, 0, 1], [1, 1, 0]], float)
    g = np.arange(-m, m + 1)
    ints = np.stack(np.meshgrid(g, g, g, indexing="ij"), -1).reshape(-1, 3)
    R, G = ints @ A, 2 * np.pi * ints @ np.linalg.inv(A).T
    pos = np.array([[0, 0, 0], [0.25, 0.25, 0.25]])
    T = np.zeros((6, 6), complex)
    for i in range(2):
        for j in range(2):
            t = pos[i] - pos[j]
            p = G + q
            p2 = np.sum(p * p, axis=1)
            w = -4 * np.pi / 0.25 * np.exp(-p2 / (4 * eta**2)) / p2 * np.exp(1j * G @ t)
            block = np.einsum("g,ga,gb->ab", w, p, p)
            r = t - R
            d = np.linalg.norm(r, axis=1)
            r, d = r[d > 1e-9], d[d > 1e-9]
            ce = 2 * eta / np.sqrt(np.pi) * np.exp(-(eta * d)**2)
            f1 = -erfc(eta * d) / d**2 - ce / d
            f2 = 2 * erfc(eta * d) / d**3 + 2 * ce / d**2 + 2 * eta**2 * ce
            ph = np.exp(-1j * r @ q)
            block = block + np.einsum("r,ra,rb->ab", ph * (f2 - f1 / d) / d**2, r, r)
            block = block + EYE * np.sum(ph * f1 / d)
            if i == j:
                block = block + EYE * 4 * eta**3 / (3 * np.sqrt(np.pi))
            T[3*i:3*i+3, 3*j:3*j+3] = block
    return T


qhat = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
that = np.array([2.0, -1.0, 0.0]) / np.sqrt(5)
T = dipole_fields(1e-3 * qhat)
alpha = np.diag(np.repeat([0.01, 0.02], 3))
solver = np.linalg.inv(np.eye(6) - T @ alpha)


def ion_response(w):                 # ion charges +1, -1; relative shift w
    bare = np.concatenate([w, w]) / 2
    field = solver @ T @ bare
    dip = bare + alpha @ field
    force = (field[:3] + field[3:]) / 2
    return (w @ force).real, (w @ (dip[:3] + dip[3:])).real


K_t, Z_ion = ion_response(that)
K_l, _ = ion_response(qhat)
ind = alpha @ solver @ np.concatenate([qhat, qhat])
eps_ion = 1 / (1 - 4 * np.pi * (qhat @ (ind[:3] + ind[3:])).real / 0.25)
law = 4 * np.pi * Z_ion**2 / (eps_ion * 0.25)
assert abs((K_t - K_l) / law - 1) < 1e-3       # remaining error is of order q^2
print("Ion lattice (charges +1,-1; unit e^2/a^3 for stiffness)")
print(f"  Born charge {Z_ion:.4f} e, eps_inf {eps_ion:.4f}")
print(f"  LO-TO stiffness: lattice sum {K_t-K_l:.4f}, formula {law:.4f}")

# ---- the crystals ----
N = 8
si = make_crystal("tetrahedral", 0.543, 0.0, (4, 4), (28.1, 28.1))
ge = make_crystal("tetrahedral", 0.566, 0.0, (4, 4), (72.6, 72.6))
ga = make_crystal("tetrahedral", 0.565, 4.0, (3, 5), (69.7, 74.9))
rs = make_crystal("rocksalt", 0.500, 10.0, (2, 6), (24.3, 16.0))
print(f"Model: E_p-E_s {E_P-E_S:.1f} eV; hopping coefficients {SS}, {SP}, {PPS}, {PPP}")
for name, c in (("Si-like", si), ("Ge-like", ge), ("GaAs-like", ga), ("rocksalt", rs)):
    assert gap(c, N) > 0.5
    el = [electronic_charge(c, atom, N) for atom in (0, 1)]
    total = [el[i] + c.cores[i] * EYE for i in (0, 1)]
    assert np.allclose(total[0] + total[1], 0, atol=1e-6)      # sum rule
    if c.offset == 0:
        assert np.allclose(el[0], el[1], atol=1e-6)            # inversion
        assert np.allclose(total[0], 0, atol=1e-6)
    else:
        assert abs(total[0][2, 2]) > 0.3
    print(f"{name}: a {c.a:.3f} nm, offset {c.offset:.1f} eV, gap {gap(c, N):.2f} eV")
    print(f"  electronic charges {el[0][2,2]:.3f}, {el[1][2,2]:.3f} e; cores {c.cores} e")
    print(f"  Born charges (mesh {N}) {total[0][2,2]+0.0:.3f}, {total[1][2,2]+0.0:.3f} e;"
          f" |sum| {abs(total[0][2,2]+total[1][2,2]):.0e} e")

# ---- finite displacement of one silicon sublattice ----
big = np.array([[0, 0, 0], [0.020, 0.010, -0.015]])
dip_si = 4 * big[1] - 2 * centre_shift(si, ZERO, big, N)
dip_ga = 5 * big[1] - 2 * centre_shift(ga, ZERO, big, N)
assert np.max(abs(dip_si)) < 1e-8 and np.linalg.norm(dip_ga) > 1e-3
print(f"Sublattice moved by {np.linalg.norm(big[1]):.4f} nm: cell dipole")
print(f"  Si-like {np.linalg.norm(dip_si):.0e} e nm, GaAs-like {np.linalg.norm(dip_ga):.4f} e nm")

# ---- Born charge as force per field, against Berry phases ----
static, transfer = force_charge(ga, 0, 12)
Z_ga = static + transfer
Z_fine = sum(force_charge(ga, 0, 16))
b10 = 3 + electronic_charge(ga, 0, 10, (2,))[2, 0]
b20 = 3 + electronic_charge(ga, 0, 20, (2,))[2, 0]
b_inf = (4 * b20 - b10) / 3                    # string error falls as 1/n^2
assert abs(b_inf - Z_fine) < 0.02 and abs(Z_fine - Z_ga) < 0.02
print(f"GaAs-like cation: static {static:.3f} e + transfer {transfer:.3f} e = {Z_ga:.3f} e")
print(f"  mesh 12 to 16 shift {Z_fine-Z_ga:.1e} e")
print(f"  Berry phase: mesh 10 {b10:.3f}, mesh 20 {b20:.3f}, extrapolated {b_inf:.3f} e")

# ---- optical phonons ----
EPS_GA, EPS_SI = 11.0, 12.0                    # rough typical values
K = {}
for name, c in (("Si-like", si), ("Ge-like", ge), ("GaAs-like", ga)):
    fix_repulsion(c, 12)
    fine = phonon_meV(stiffness(c, (0, 0, 1), 12), c.mu)
    fix_repulsion(c, N)
    ks = [stiffness(c, d, N) for d in ((0, 0, 1), (1, 1, 0), (1, 1, 1))]
    assert min(ks) > 0 and max(ks) / min(ks) - 1 < 1e-3        # isotropy
    K[name] = ks[0]
    w = phonon_meV(ks[0], c.mu)
    print(f"{name}: stiffness [001],[110],[111] {ks[0]:.1f}, {ks[1]:.1f}, {ks[2]:.1f} eV/nm^2")
    print(f"  field-free optical phonon {w:.2f} meV (mesh 8 to 12 shift {fine-w:.1e} meV)")
extra = COUL * Z_ga**2 / (EPS_GA * volume(ga))
w_to = phonon_meV(K["GaAs-like"], ga.mu)
w_lo = phonon_meV(K["GaAs-like"] + extra, ga.mu)
print(f"GaAs-like, eps_inf {EPS_GA:.0f} (rough): polar stiffness {extra:.1f} eV/nm^2")
print(f"  TO {w_to:.2f} meV, LO {w_lo:.2f} meV, splitting {w_lo-w_to:.2f} meV")

# ---- strained silicon: still no Born charge, but a split triplet ----
strained = deform(si, np.diag([1, 1, 1.01]))
Z_str = electronic_charge(strained, 0, N) + 4 * EYE
assert np.max(abs(Z_str)) < 1e-6
kz, kx = stiffness(strained, (0, 0, 1), N), stiffness(strained, (1, 0, 0), N)
assert abs(kz / kx - 1) > 1e-3
print(f"Si-like, 1% stretch along z: largest Born charge {np.max(abs(Z_str)):.0e} e")
print(f"  phonon along z {phonon_meV(kz, si.mu):.2f} meV, along x {phonon_meV(kx, si.mu):.2f} meV")

# ---- silicon in an electric field: inversion is broken ----
h = 0.005
up = np.array([[0, 0, 0], [0, 0, h]])
chi_up, chi_dn = susceptibility(si, up, 12), susceptibility(si, -up, 12)
qm = 0.1 / np.sqrt(2)
wave = [susceptibility_wave(si, up, 12, qm * np.array([1.0, s, 0])) for s in (1, -1)]
chi_xy_wave = (wave[0] - wave[1]) / 2
assert abs(chi_xy_wave / chi_up[0, 1] - 1) < 0.02              # finite-q error
slope = (chi_up[0, 1] - chi_dn[0, 1]) / (2 * h)
field = 0.3e6 * 100 * 1e-9                     # 0.3 MV/cm in V/nm
Z_field = abs(slope) * volume(si) * field / COUL
w_si = phonon_meV(K["Si-like"], si.mu)
polar = COUL * Z_field**2 / (EPS_SI * volume(si))
split = w_si * polar / (2 * K["Si-like"])
print(f"Si-like model eps_inf {1+susceptibility(si, ZERO, 12)[0,0]:.2f}; rough real value {EPS_SI:.0f}")
print(f"  chi_xy at u_z {h} nm: {chi_up[0,1]:.4f}; from slow wave {chi_xy_wave:.4f}")
print(f"  d chi_xy/d u_z {slope:.2f} per nm")
print(f"  field {field*10:.2f} MV/cm: induced Born charge {Z_field:.1e} e")
print(f"  polar part of the LO-TO splitting {split*1e6:.1e} neV")
print("PASS")
```

Running it gives:

```
Ion lattice (charges +1,-1; unit e^2/a^3 for stiffness)
  Born charge 2.0107 e, eps_inf 4.0320
  LO-TO stiffness: lattice sum 50.4000, formula 50.4000
Model: E_p-E_s 7.0 eV; hopping coefficients -1.4, 1.8, 3.2, -0.8
Si-like: a 0.543 nm, offset 0.0 eV, gap 3.58 eV
  electronic charges -4.000, -4.000 e; cores (4, 4) e
  Born charges (mesh 8) -0.000, 0.000 e; |sum| 1e-14 e
Ge-like: a 0.566 nm, offset 0.0 eV, gap 2.81 eV
  electronic charges -4.000, -4.000 e; cores (4, 4) e
  Born charges (mesh 8) 0.000, -0.000 e; |sum| 5e-14 e
GaAs-like: a 0.565 nm, offset 4.0 eV, gap 3.78 eV
  electronic charges -1.632, -6.368 e; cores (3, 5) e
  Born charges (mesh 8) 1.368, -1.368 e; |sum| 1e-14 e
rocksalt: a 0.500 nm, offset 10.0 eV, gap 4.05 eV
  electronic charges 0.884, -8.884 e; cores (2, 6) e
  Born charges (mesh 8) 2.884, -2.884 e; |sum| 3e-14 e
Sublattice moved by 0.0269 nm: cell dipole
  Si-like 1e-16 e nm, GaAs-like 0.0375 e nm
GaAs-like cation: static 0.179 e + transfer 1.124 e = 1.303 e
  mesh 12 to 16 shift -2.7e-06 e
  Berry phase: mesh 10 1.344, mesh 20 1.313, extrapolated 1.303 e
Si-like: stiffness [001],[110],[111] 1589.6, 1589.6, 1589.6 eV/nm^2
  field-free optical phonon 68.77 meV (mesh 8 to 12 shift -3.3e-03 meV)
Ge-like: stiffness [001],[110],[111] 1339.9, 1339.9, 1339.9 eV/nm^2
  field-free optical phonon 39.28 meV (mesh 8 to 12 shift -4.0e-03 meV)
GaAs-like: stiffness [001],[110],[111] 1100.8, 1100.8, 1100.8 eV/nm^2
  field-free optical phonon 35.70 meV (mesh 8 to 12 shift 4.1e-05 meV)
GaAs-like, eps_inf 11 (rough): polar stiffness 61.9 eV/nm^2
  TO 35.70 meV, LO 36.69 meV, splitting 0.99 meV
Si-like, 1% stretch along z: largest Born charge 1e-14 e
  phonon along z 67.96 meV, along x 68.16 meV
Si-like model eps_inf 5.55; rough real value 12
  chi_xy at u_z 0.005 nm: 0.2019; from slow wave 0.2019
  d chi_xy/d u_z 40.39 per nm
  field 0.30 MV/cm: induced Born charge 2.7e-03 e
  polar part of the LO-TO splitting 5.9e+00 neV
PASS
```
